# Binding energy of a hydrogenic donor

## Problem

A donor in a semiconductor has given up one electron and is left with charge $+1$. A conduction electron has effective mass $m=0.3$ in units of the electron mass, and the crystal has static relative permittivity $\varepsilon=10$. How much energy is needed to lift the electron from its lowest bound level to the band edge, and how large is its orbit?

The algebra uses atomic units: $\hbar$, the electron mass, the elementary charge and $4\pi\epsilon_0$ are all 1. The energy unit is twice $13.6057$ eV, the binding energy of hydrogen with a fixed nucleus, and the length unit is the Bohr radius, $0.5292$ Å. Energies are measured from the band edge, so a bound level has $E<0$ and its binding energy is $E_b=-E>0$.

The model has one isotropic, parabolic band minimum, a single donor, no applied field, and linear screening by the crystal at every distance. The parameters are round model values.

## The equation for the bound electron

Build the electron state from Bloch states near the band minimum, with amplitudes $c_{\mathbf k}$. Their band energy is $k^2/2m$. A potential $U$ that varies slowly over a unit cell couples $\mathbf k'$ to $\mathbf k$ with nearly its plain Fourier component $U_{\mathbf k-\mathbf k'}$, because the cell-periodic parts of the two Bloch states are nearly equal. Hence

$$\frac{k^2}{2m}c_{\mathbf k}+\sum_{\mathbf k'}U_{\mathbf k-\mathbf k'}c_{\mathbf k'}=Ec_{\mathbf k}.$$

Let $F(\mathbf r)$ be the function with Fourier amplitudes $c_{\mathbf k}$. Then $k^2$ becomes $-\nabla^2$ and the sum becomes the product $UF$. The crystal reduces the donor's potential to $1/(\varepsilon r)$, and the electron has charge $-1$, so $U=-1/(\varepsilon r)$ and

$$\left[-\frac{\nabla^2}{2m}-\frac{1}{\varepsilon r}\right]F=EF. \tag{1}$$

The lattice potential survives only through $m$. This is justified if $F$ extends over many cells, which must be checked once the orbit is known.

## First estimate by scaling

Let the electron be confined to a region of size $r$. Its squared momentum is then of order $1/r^2$. With $\alpha$ and $\beta$ as unknown numbers of order one,

$$E(r)\approx\frac{\alpha}{2mr^2}-\frac{\beta}{\varepsilon r}.$$

Confinement raises the first term and lowers the second. At the minimum,

$$-\frac{\alpha}{mr^3}+\frac{\beta}{\varepsilon r^2}=0
\quad\Rightarrow\quad r=\frac{\alpha}{\beta}\frac{\varepsilon}{m}.$$

Substitution gives a kinetic term $\beta^2m/(2\alpha\varepsilon^2)$ and a potential term $-\beta^2m/(\alpha\varepsilon^2)$. Their sum is

$$E\approx-\frac{\beta^2}{\alpha}\,\frac{m}{2\varepsilon^2}. \tag{2}$$

The argument fixes the dependence on $m$ and $\varepsilon$, but not the factor $\beta^2/\alpha$. The simplest choice, $\alpha=\beta=1$, gives

$$E_b\approx13.6057\ \text{eV}\times\frac{0.3}{10^2}=0.041\ \text{eV}.$$

Another reasonable choice takes $r$ as the root-mean-square radius. Each direction obeys $\langle p_x^2\rangle\langle x^2\rangle\ge1/4$. In a spherical state $\langle p^2\rangle=3\langle p_x^2\rangle$ and $\langle r^2\rangle=3\langle x^2\rangle$, so $\langle p^2\rangle\langle r^2\rangle\ge9/4$. Taking $\alpha=9/4$ and $\beta=1$ gives $4/9$ of the previous value, or $0.018$ eV. Scaling therefore predicts a few hundredths of an eV, with a factor of about two left open.

## Exact solution of the model

Completing a square settles the factor. Let $a$ be a positive length and $\hat{\mathbf r}$ the outward unit vector. For any normalized bound function $F$, taken real,

$$\int\left|\nabla F+\frac{\hat{\mathbf r}}{a}F\right|^2d^3r
=\int|\nabla F|^2d^3r+\frac1a\int\hat{\mathbf r}\cdot\nabla(F^2)\,d^3r+\frac1{a^2}.$$

Integrate the middle term by parts. The surface term vanishes for a bound state, and $\nabla\cdot\hat{\mathbf r}=2/r$, so this term equals $-(2/a)\langle1/r\rangle$. Dividing by $2m$ gives

$$\frac1{2m}\int\left|\nabla F+\frac{\hat{\mathbf r}}{a}F\right|^2d^3r
=\langle T\rangle-\frac1{ma}\left\langle\frac1r\right\rangle+\frac1{2ma^2},$$

where $T$ is the kinetic energy. Choose $a$ so that $1/(ma)=1/\varepsilon$. The first two terms on the right are then the energy of equation (1). Since the left side cannot be negative,

$$\langle E\rangle\ge-\frac1{2ma^2}=-\frac{m}{2\varepsilon^2},\qquad a=\frac{\varepsilon}{m}.$$

Equality requires $\nabla F=-\hat{\mathbf r}F/a$, whose solution is $F\propto e^{-r/a}$. This function is normalizable, so the bound is reached and it is the ground state:

$$\boxed{E_b=\frac{m}{2\varepsilon^2},\qquad a=\frac{\varepsilon}{m}}. \tag{3}$$

The normalization follows from $4\pi\int_0^\infty r^2e^{-2r/a}dr=\pi a^3$, so $F=e^{-r/a}/\sqrt{\pi a^3}$.

For the given values,

$$E_b=13.6057\ \text{eV}\times0.00300=0.0408\ \text{eV}=40.8\ \text{meV},$$

$$a=33.33\times0.5292\ \text{Å}=17.64\ \text{Å}=1.764\ \text{nm}.$$

Numerical diagonalization of the radial equation also gives $0.04082$ eV.

The permittivity enters squared because screening acts twice: it weakens the attraction at a given distance, and it lets the orbit expand. For small changes, $\delta E_b/E_b\approx\delta m/m-2\,\delta\varepsilon/\varepsilon$. Raising $\varepsilon$ from 10 to 11 at fixed $m$ lowers the binding to $0.0337$ eV.

An excited level follows in the same way. Put $F=ze^{-r/b}$ into equation (1). Since $\nabla^2F=(1/b^2-4/(br))F$, the $1/r$ terms cancel when $2/(mb)=1/\varepsilon$, or $b=2a$. What remains is $E=-1/(2mb^2)=-E_b/4$. The step from the ground state to this 2p level therefore costs $\tfrac34E_b=0.0306$ eV.

## Comparison of the two results

The estimate with $\alpha=\beta=1$ agrees with equation (3) because of what $r$ can be taken to mean. In the ground state,

$$\langle T\rangle=\frac1{2m}\int|\nabla F|^2d^3r=\frac1{2ma^2},\qquad
\left\langle\frac1r\right\rangle=\frac4{a^3}\int_0^\infty re^{-2r/a}dr=\frac1a.$$

If $r$ is the decay length, both unknown numbers are exactly 1. The mean kinetic energy is then $E_b=0.0408$ eV and the mean potential energy is $-2E_b=-0.0816$ eV.

If $r$ is the root-mean-square radius, the exact state has $\langle r^2\rangle=3a^2$. Then $\alpha=3$ and $\beta=\sqrt3$, and again $\beta^2/\alpha=1$. The lower estimate used $9/4$ and $1$ instead. It placed the kinetic energy at the uncertainty limit, which this state does not reach, and it underestimated $\langle1/r\rangle$. Scaling gave the correct powers; the exact wavefunction was needed for the factor.

## Is the orbit large enough?

The fraction of the electron charge within radius $R=xa$ is

$$\int_0^x4t^2e^{-2t}dt=1-e^{-2x}(1+2x+2x^2).$$

It reaches 90% at $x=2.661$, or $R=46.9$ Å. A cube with edge $2R=93.9$ Å holds about $4\times10^4$ atoms at a rough density of $0.05$ Å$^{-3}$. A first-principles defect cell of 100 atoms at this density has an edge of about $13$ Å, less than $a$ itself. The donor state would overlap strongly with its periodic images, so its level in such a cell is not that of an isolated donor.

To test the parabolic band, replace $k^2/2m$ by the cosine band $\sum_i(1-\cos k_id)/(md^2)$, which has the same mass at its minimum. The operator $\cos k_xd$ averages shifts by $\pm d$, so its mean is the overlap $S$ of two copies of $F$ a distance $d$ apart. Let $r_1,r_2$ be the distances to the two centres, and set $r_1+r_2=d\xi$ and $r_1-r_2=d\eta$. The volume element, integrated over the angle about the axis, is $\tfrac{\pi}{4}d^3(\xi^2-\eta^2)\,d\xi\,d\eta$. With $D=d/a$,

$$S=\frac{D^3}{4}\int_1^\infty e^{-D\xi}\left(2\xi^2-\frac23\right)d\xi
=\left(1+D+\frac{D^2}{3}\right)e^{-D}.$$

To first order the binding therefore grows by

$$\Delta=\frac1{2ma^2}-\frac{3(1-S)}{md^2}\approx\frac{D^2}{4}E_b .$$

The last form uses $S=1-D^2/6+D^4/24+\dots$. For $d=5$ Å the full expression gives $0.0007$ eV, about 2% of $E_b$. For this band shape, with the wavevectors kept inside the first Brillouin zone, the parabolic approximation is good.

## Close to the donor core

At distances comparable with an atom, the crystal cannot screen fully. A simple model adds the attraction

$$-\left(1-\frac1\varepsilon\right)\frac{e^{-r/s}}r,$$

which restores the bare $-1/r$ at $r\ll s$. In the unperturbed state,

$$\left\langle\frac{e^{-r/s}}r\right\rangle
=\frac4{a^3}\int_0^\infty re^{-(2/a+1/s)r}dr
=\frac{1}{a\,(1+a/2s)^2}. \tag{4}$$

Since $1/(\varepsilon a)=2E_b$, the first-order gain is $2(\varepsilon-1)E_b/(1+a/2s)^2$. For $s=0.5$ Å,

$$\frac{9\times0.0816\ \text{eV}}{(1+17.64)^2}=0.0021\ \text{eV}.$$

Numerical solution with the added potential gives $0.0033$ eV. For $s=1.0$ Å, first order gives $0.0076$ eV, but the full gain is $0.0292$ eV, nearly four times as much.

To see why, multiply the added attraction by $\lambda$ and raise $\lambda$ from 0 to 1. For a normalized eigenstate, the first-order change of the wavefunction does not change the energy. The gain therefore grows at the rate $(1-1/\varepsilon)\langle e^{-r/s}/r\rangle_\lambda$, evaluated in the current state. First order freezes this average at its initial value. The larger full gain shows that its mean over $\lambda$ is nearly four times that value: the electron is drawn towards the core.

The envelope equation is itself doubtful at 1 Å, so these shifts show sensitivity and do not predict the level of a particular impurity. Equation (3) is safe for a core perturbation that is weak and short-ranged. A strong one can turn a shallow donor into a deep one.

## Anisotropic mass

Suppose the mass is $m_l$ along one axis and $m_t$ across it, with the mean inverse mass held fixed:

$$\frac13\left(\frac2{m_t}+\frac1{m_l}\right)=\frac1m.$$

The spherical function $e^{-r/a}$ has equal mean squared momentum in each direction, so its energy is still $-E_b$. By the variational principle the true level cannot lie higher. At fixed mean inverse mass, anisotropy cannot reduce the binding.

For a better trial function, let the decay length be $A$ across the axis and $cA$ along it, with $c<1$. In coordinates scaled by these lengths, the function is $e^{-R}$. Its mean squared momentum is $1/3$ per direction and $\langle1/R\rangle=1$. Therefore

$$E=\frac K{A^2}-\frac PA,\qquad
K=\frac16\left(\frac2{m_t}+\frac1{m_lc^2}\right),$$

$$P=\frac1\varepsilon\int_0^1\frac{du}{\sqrt{1-(1-c^2)u^2}}
=\frac{\arcsin\sqrt{1-c^2}}{\varepsilon\sqrt{1-c^2}}.$$

Here $u$ is the cosine of the angle to the axis in scaled coordinates. Setting the derivative with respect to $A$ to zero gives $A=2K/P$ and $E=-P^2/(4K)$.

For $m_t=0.22$ and $m_l=1.10$, the best axis ratio is $c=0.567$. Then $K=1.986$ and $P=0.1175$, so the binding is $0.0473$ eV. A larger variational basis of ellipsoidal Gaussians gives $0.0474$ eV, 16% above the isotropic result. The state is compressed along the heavy axis, where confinement costs less kinetic energy.

## Temperature and free electrons

Count only the lowest bound level and neglect the excited ones. A donor can then be empty, or hold one electron of either spin; double occupation is excluded. With chemical potential $\mu$, the ratio of neutral to ionized donors is $2e^{(\mu+E_b)/kT}$. For a dilute electron gas,

$$n=2\int\frac{d^3k}{(2\pi)^3}e^{(\mu-k^2/2m)/kT}=N_ce^{\mu/kT},\qquad
N_c=2\left(\frac{mkT}{2\pi}\right)^{3/2}.$$

If every free electron comes from one of $N_d$ donors, the ionized density is $n$. Eliminating $\mu$ gives

$$\frac{n^2}{N_d-n}=\frac{N_c}2e^{-E_b/kT}.$$

At 300 K, $kT=0.02585$ eV and $N_c=4.12\times10^{18}$ cm$^{-3}$. The right side is then $4.25\times10^{17}$ cm$^{-3}$. For $N_d=10^{16}$ cm$^{-3}$, this one-level count gives 98% ionized donors, although $E_b$ exceeds $kT$: the many available band states outweigh the Boltzmann factor. The neglected excited levels matter at this temperature: adding the four orbital states at $-E_b/4$ to the same count lowers the fraction to 95%, the nine at $-E_b/9$ lower it to 91%, and the sixteen at $-E_b/16$ to 86%. For an unscreened Coulomb potential this sum does not converge. It must be cut off by screening and by neighbouring donors, and weakly bound levels are hard to tell from band states. Both 98% and 95% are therefore only rough values. At 50 K the ionized fraction is 3%.

The free electrons also screen the donor. A small potential $\phi$ raises their density by $n\phi/kT$. Poisson's equation then gives $\nabla^2\phi=\phi/\lambda^2$ away from the donor, with $1/\lambda^2=4\pi n/(\varepsilon kT)$. The donor potential becomes $e^{-r/\lambda}/(\varepsilon r)$. By equation (4), with $s$ replaced by $\lambda$, the first-order loss of binding is

$$2E_b\left[1-\frac1{(1+a/2\lambda)^2}\right].$$

At 300 K, $\lambda=382$ Å and the loss is $0.0036$ eV, about 9% of $E_b$. This is only a rough estimate: at $r=a$ the potential energy is about $3kT$ in size, which is not small, and a sphere of radius $\lambda$ holds only about two free electrons.

## Electric field

Along the direction in which a field pulls the electron, its potential energy is $-1/(\varepsilon x)-\mathcal Fx$, where $\mathcal F$ is the force per unit charge. The barrier top lies at $x=1/\sqrt{\varepsilon\mathcal F}$ and has energy $-2\sqrt{\mathcal F/\varepsilon}$. It falls to the unperturbed level when

$$\mathcal F_c=\frac{\varepsilon E_b^2}4=\frac{E_b}{8a}=0.029\ \text{MV/cm}.$$

The saddle of the three-dimensional potential lies on this axis, so it reaches the level at the same field. The quantum state, however, keeps zero-point energy in its motion across the axis, which is not available for escape. Equation (1) with a field separates in parabolic coordinates. With lengths in units of $a$, $f=\mathcal Fa/(2E_b)$ and the unperturbed ground state, motion along $\eta=r+x$ is forbidden where $Q=\tfrac14-\tfrac1{2\eta}-\tfrac1{4\eta^2}-\tfrac{f\eta}4$ is positive. This effective barrier persists to about $0.05$ MV/cm, roughly twice $\mathcal F_c$. Where a barrier remains, the electron can tunnel. For a triangular barrier, the one-dimensional exponent is

$$2\int_0^{E_b/\mathcal F}\sqrt{2m(E_b-\mathcal Fx)}\,dx
=\frac{4\sqrt{2m}\,E_b^{3/2}}{3\mathcal F}=\frac{4E_b}{3\mathcal Fa}.$$

At $0.010$ MV/cm it equals $30.9$. Including the Coulomb attraction between the turning points lowers it to $18.2$, which raises the factor $e^{-\text{exponent}}$ by about $3\times10^5$ in this one-dimensional cut. In three dimensions the increase is much smaller: the exponent $2\int\sqrt Q\,d\eta$ is about $23$, an increase of order $10^3$, because motion across the field takes up part of the energy. These exponents alone do not give an escape rate.

## Beside a real semiconductor

The parameters lie in the rough regime of n-type silicon, whose permittivity is nearer 12 and whose shallow donors bind by roughly $0.05$ eV. With $\varepsilon=12$ and $m$ still $0.3$, equation (3) gives only $0.028$ eV, so the closeness of $0.041$ eV to real donor energies owes much to the round permittivity. Real donors break the assumption of a pure screened Coulomb potential. The core models above moved the level by $0.003$ to $0.029$ eV, which shows that such effects can be large enough, but a single-valley model does not explain the silicon values. Silicon has six equivalent band minima. The short-range potential couples them, which is omitted here, and they also raise $N_c$, so the ionized fractions above are not those of silicon. In a device, a field also lowers the barrier top, by $2\sqrt{\mathcal F/\varepsilon}$ along the direction in which it pulls the electron and by less in other directions. In the model this is already 19% of $E_b$ at $0.001$ MV/cm and 59% at $0.010$ MV/cm, so the zero-field binding energy should not be used as the activation energy for thermal emission from the donor at such fields. The free-electron density is a different matter even at zero field: when few donors are ionized and no acceptors are present, the count above gives $n\approx\sqrt{N_dN_c/2}\,e^{-E_b/2kT}$, with only half of $E_b$ in the exponent.

The numerical output below lists most of the values used; the others follow from the formulas given.

## Numbers as computed

```
Band mass: 0.30 m_e
Relative permittivity: 10.0
Hydrogen binding, fixed nucleus: 13.6057 eV
Bohr radius: 0.5292 angstrom
Energy factor m/eps^2: 0.00300
Length factor eps/m: 33.333
Donor binding: 0.04082 eV
Donor binding, converted: 40.82 meV
Binding from diagonalization: 0.04082 eV
Donor radius: 17.64 angstrom
Donor radius, converted: 1.764 nm
Mean kinetic energy: 0.04082 eV
Mean potential energy: -0.08163 eV
1s to 2p spacing: 0.03061 eV
Binding for permittivity 11: 0.03373 eV
90% charge radius / donor radius: 2.661
90% charge radius: 46.9 angstrom
Cube edge, twice that radius: 93.9 angstrom
Rough atomic density: 0.05 angstrom^-3
Atoms in that cube: 4.1e+04
Lattice spacing: 5.0 angstrom
Cosine-band binding gain: 0.00071 eV
Core screening length: 0.5 angstrom
  First-order binding gain: 0.00211 eV
  Full binding gain: 0.00326 eV
Core screening length: 1.0 angstrom
  First-order binding gain: 0.00762 eV
  Full binding gain: 0.02924 eV
Transverse mass: 0.220 m_e
Longitudinal mass: 1.100 m_e
Ellipsoid axis ratio: 0.567
Ellipsoid binding: 0.04729 eV
Anisotropic basis binding: 0.04736 eV
Donor density: 1.0e+16 cm^-3
Temperature: 300 K
  Thermal energy: 0.02585 eV
  Band density N_c: 4.123e+18 cm^-3
  Ionized donor fraction: 0.9775
Temperature: 50 K
  Thermal energy: 0.00431 eV
  Band density N_c: 2.806e+17 cm^-3
  Ionized donor fraction: 0.0323
Debye length at 300 K: 382.3 angstrom
Binding loss by screening: 0.00364 eV
Barrier-suppression field: 0.0289 MV/cm
Tunnelling test field: 0.010 MV/cm
Triangular tunnelling exponent: 30.85
Exponent with Coulomb attraction: 18.24
```
